# Gain Saturation in a Travelling-Wave Amplifier without Internal Loss, part 2

The problem is to find how the gain of a semiconductor optical amplifier falls as the input power rises. Light of photon energy $h\nu$ travels from $z=0$ to $z=L$, and its power $P(z)$ grows from $P_{\rm in}$ to $P_{\rm out}=GP_{\rm in}$. The gain $G$ is a power ratio, $G_0$ is its value for vanishing input, and $x=P_{\rm in}/P_s$, where $P_s$ is the saturation power.

The active region has cross-section $A$ and contains a fraction $\Gamma$ of the guided power. The density of electron–hole pairs is $N$, with the value $N_0$ at transparency and $N_u$ without light. The local gain coefficient $g$ is linear in $N$, with differential gain $a$, and $g_0$ is its value for a weak signal. Recombination other than stimulated emission into the wave has the rate $R(N)$ per unit volume. In the steady state,

$$
R(N_u)-R(N)=\frac{\Gamma a(N-N_0)P}{h\nu A}.
\tag{6}
$$

The model linearizes $R$ about $N_u$, which defines the differential lifetime $\tau$:

$$
R(N)\simeq R(N_u)+\frac{N-N_u}{\tau},
\qquad
\frac1\tau=\left.\frac{dR}{dN}\right|_{N_u}.
\tag{7}
$$

With uniform pumping and no internal loss, facet reflection or spontaneous emission into the guided wave, the results are

$$
g=\frac{g_0}{1+P/P_s},\quad
g_0=\Gamma a(N_u-N_0),\quad
P_s=\frac{h\nu A}{\Gamma a\tau},
\tag{29}
$$

$$
\ln G+x(G-1)=\ln G_0,\qquad G_0=e^{g_0L},\qquad 1<G<G_0.
\tag{30}
$$

At fixed input and fixed $P_s$, the gain responds to a change of $G_0$ as

$$
\left.\frac{\partial\ln G}{\partial\ln G_0}\right|_x
=\frac1{1+xG}=\frac1{1+P_{\rm out}/P_s}.
\tag{26}
$$

For $G_0>2$, the total gain is halved, a drop of about 3 dB, at the input and output powers

$$
P_{\rm in}^{(1/2)}=\frac{2\ln2}{G_0-2}P_s.
\tag{31}
$$

$$
P_{\rm out}^{(1/2)}=\frac{G_0\ln2}{G_0-2}P_s.
\tag{32}
$$

### How much power can be extracted

Equation (30) can be read as an energy statement:

$$
P_{\rm out}-P_{\rm in}=P_s\ln\frac{G_0}{G}.
\tag{33}
$$

As the input rises, $G$ falls and the extracted power increases. For $x\to\infty$, (30) gives $G-1=\ln(G_0/G)/x<\ln G_0/x$, so $G$ tends to one. The extracted power then approaches from below the ceiling

$$
P_s\ln G_0=P_sg_0L=h\nu AL\,\frac{N_u-N_0}{\tau}.
\tag{34}
$$

The last form follows from (29), where $\Gamma a$ cancels. The ceiling is approached as the light draws the density down to transparency everywhere. The pairs that would have been lost by other recombination between $N_u$ and $N_0$ then appear as photons.

This limit also shows where the linearization of $R$ fails. With the full recombination law, the stimulated rate per volume is $R(N_u)-R(N)$. If $R$ increases with density and $N>N_0$, the extracted power obeys

$$
P_{\rm out}-P_{\rm in}
=h\nu A\int_0^L[R(N_u)-R(N)]\,dz
<h\nu AL\,[R(N_u)-R(N_0)].
\tag{35}
$$

If $R$ also curves upward, its average slope between $N_0$ and $N_u$ is smaller than its slope $1/\tau$ at $N_u$. The bound in (35) is then lower than (34), and the linearized law promises too much power at strong saturation.

### Parameters of the example

Consider a bulk InGaAsP amplifier on InP at 1550 nm and 300 K. The parameters are rough typical values. The active region is 2.0 µm wide, 0.15 µm thick and 0.80 mm long, so $A=3.0\times10^{-9}$ cm² and the volume is $2.4\times10^{-10}$ cm³. The other inputs are $\Gamma=0.30$, $a=2.5\times10^{-16}$ cm², $N_0=1.0\times10^{18}$ cm⁻³ and $N_u=2.0\times10^{18}$ cm⁻³.

Recombination is described by

$$
R(N)=A_rN+B_rN^2+C_rN^3,
\tag{36}
$$

with $A_r=1.0\times10^8$ s⁻¹, $B_r=1.0\times10^{-10}$ cm³/s and $C_r=5.0\times10^{-29}$ cm⁶/s. The terms stand for recombination through defects, radiative recombination and Auger recombination. Differentiation at $N_u$ gives

$$
\frac1\tau=A_r+2B_rN_u+3C_rN_u^2
=(1+4+6)\times10^8\ {\rm s}^{-1},
\tag{37}
$$

or $\tau=0.909$ ns. The total lifetime $N_u/R(N_u)$ is 2.00 ns. Its use in (29) would make $P_s$ too small by a factor of 2.2. The full balance confirms the choice of $\tau$: at $P/P_s=10^{-4}$, the fractional drop of the local gain, divided by $P/P_s$, is 0.99994.

The small-signal coefficient is

$$
g_0=0.30\,(2.5\times10^{-16})(1.0\times10^{18})\ {\rm cm}^{-1}
=75\ {\rm cm}^{-1}.
\tag{38}
$$

Over 0.080 cm this gives $g_0L=6.00$ and $G_0=403$, or 26.1 dB. The photon energy is 0.7999 eV, or $1.282\times10^{-19}$ J, and therefore

$$
P_s=\frac{(1.282\times10^{-19}\,{\rm J})(3.0\times10^{-9}\,{\rm cm}^2)}
{0.30\,(2.5\times10^{-16}\,{\rm cm}^2)(0.909\times10^{-9}\,{\rm s})}
=5.64\ {\rm mW},
\tag{39}
$$

which is 7.5 dBm (decibels relative to 1 mW). If every injected pair reaches the active region, the pump current is the elementary charge times the volume times $R(N_u)=1.0\times10^{27}$ cm⁻³ s⁻¹. This gives 38 mA, or 2.4 kA/cm².

By (31) and (32), the gain is halved at an input of 19.5 µW and an output of 3.93 mW, or 5.9 dBm. The input is about 0.35% of $P_s$. The output differs from $P_s\ln2$ by the factor $G_0/(G_0-2)=1.005$.

### One operating point in full

Let the input be −10 dBm, or 0.100 mW. Then $x=0.100/5.6389=0.017734$, and the equation to solve is

$$
\ln G+0.017734\,(G-1)=6.0000.
\tag{40}
$$

Direct iteration of $G=G_0e^{-x(G-1)}$ is unsuitable here. The derivative of its right side at the root is $-xG=-P_{\rm out}/P_s$. Its magnitude exceeds one when the output exceeds $P_s$, and small errors then grow from step to step.

Newton's method for $u=\ln G$ avoids this. Let $f(u)=u+x(e^u-1)-\ln G_0$, with $f'(u)=1+xe^u$. Starting from $u=4.5$, where $e^u=90.02$,

$$
u_1=4.5-\frac{4.5+0.017734\times89.02-6}{1+0.017734\times90.02}
=4.5-\frac{0.079}{2.596}=4.470.
\tag{41}
$$

The converged root is $\ln G=4.4694$, so $G=87.3$, or 19.4 dB. The second term of (40) is $0.017734\times86.308=1.5306$, and the sum is 6.0000. The output is 8.73 mW, of which 8.63 mW has been extracted from the medium. This agrees with (33), since $5.6389\times1.5306=8.631$ mW.

The profile of the power follows from the integral up to a position $z$,

$$
\ln\frac{P(z)}{P_{\rm in}}+\frac{P(z)-P_{\rm in}}{P_s}=g_0z.
\tag{42}
$$

At the midpoint $P=1.55$ mW, so the first half of the guide provides 11.9 dB and the second half 7.5 dB. The power reaches $P_s$ where $g_0z=\ln(1/x)+1-x=5.01$, that is, at $z=0.67$ mm. At the exit the local gain coefficient is down to $1/(1+8.73/5.64)=0.39$ of $g_0$. This is also the derivative of $\ln G$ with respect to $\ln G_0$ at fixed input and fixed $P_s$, so a small change of $G_0$ in decibels appears in $G$ reduced to 39%.

### Gain against input

With pumping and wavelength held fixed, (30) gives the following values.

| Input (dBm) | Gain (dB) | Output (mW) |
|---:|---:|---:|
| −40 | 26.0 | 0.040 |
| −30 | 25.8 | 0.377 |
| −20 | 24.1 | 2.56 |
| −10 | 19.4 | 8.73 |
| 0 | 12.7 | 18.4 |
| +10 | 5.6 | 36.5 |

The last row lies outside the range of the model for this device. It implies an extracted power of 26.5 mW. The linearized ceiling (34) is 33.8 mW, but the bound (35) for the recombination law (36) is

$$
h\nu AL[R(N_u)-R(N_0)]=23.1\ {\rm mW},
\tag{43}
$$

where $R(N_0)=2.5\times10^{26}$ cm⁻³ s⁻¹. The pumped carriers cannot supply the tabulated output. The row solves (30) correctly, but the linearization behind (30) has failed. At 0 dBm the extracted power of 17.4 mW is below the bound, though already a large part of it.

### What the model leaves out

The effects below were added to the same device, with $N_u$ and all other stated parameters held fixed. A weak input means −60 dBm. Changes are relative to the gain given by (30).

| Added effect | Weak input (dB) | −10 dBm (dB) |
|:---|---:|---:|
| Internal loss, 10 cm⁻¹ | −3.5 | −2.0 |
| Full $R(N)$ | 0.0 | −0.4 |
| Amplified spontaneous emission | −1.2 | −0.2 |
| All three | −4.3 | −2.5 |

Internal loss is the largest item. With loss coefficient $\alpha$, a weak signal is multiplied by $e^{-\alpha L}=e^{-0.80}$, which is −3.5 dB. At −10 dBm the change is smaller. Loss lowers the power along the guide, the gain coefficient is then less saturated, and part of the loss is recovered.

The full $R(N)$ leaves the weak-signal gain unchanged, because the linearization is made at $N_u$. At −10 dBm it lowers the gain. The average slope of $R$ between the saturated density and $N_u$ is below $1/\tau$, so the same light depletes the carriers further.

Amplified spontaneous emission (ASE) saturates the medium even without a signal. Take an optical bandwidth $\Delta\nu=5$ THz and two polarizations with equal gain. In this linear gain model, let emission be proportional to $\Gamma aN$ and absorption to $\Gamma aN_0$. The forward noise power $S$ then obeys, before it saturates the gain,

$$
\frac{dS}{dz}=g_0S+2h\nu\,\Delta\nu\,\Gamma aN_u.
\tag{44}
$$

With $S(0)=0$, the solution at the exit is

$$
S(L)=2h\nu\,\Delta\nu\,\frac{N_u}{N_u-N_0}(G_0-1)=1.03\ {\rm mW}.
\tag{45}
$$

The inversion factor $N_u/(N_u-N_0)=2$ comes from the assumed split into emission and absorption. For parabolic bands at this density it is nearer 1.1, so the noise powers given here may be too high by almost a factor of two. When noise in both directions is allowed to saturate the gain, the forward output falls to 0.81 mW for a weak signal. This is not negligible beside $P_s$, and together with the equal backward noise it accounts for the 1.2 dB in the table. At −10 dBm the computed effect is smaller.

The table keeps the gain linear in $N$. In a parabolic-band model (electron mass 0.045, heavy-hole mass 0.37 to 0.46, photons 20 to 40 meV above the gap), the slope of the gain at $N_u$ is only about 0.65 of its average slope between transparency and $N_u$. At the same $g_0$ and $N_0$, this curvature raises the gain at −10 dBm by 0.5 to 0.6 dB, which is more than the full $R(N)$ lowers it.

Three further effects were estimated separately:

- **Facet reflection.** Let each facet reflect a fraction $r=10^{-4}$ of the power. The field is multiplied by $G_0r$ in a round trip, apart from a phase. As the phase varies, the gain ripples by the factor $[(1+G_0r)/(1-G_0r)]^2$, or 0.7 dB. Saturation is neglected in this estimate.

- **Fast gain compression.** Carriers need a finite time to refill the states emptied by the light. This is modelled by a fractional reduction of gain equal to $10^{-17}$ cm³ times the photon density in the active region. With a group index of 3.6, the reduction at the exit is 0.8% for the −10 dBm input.

- **Temperature.** For undoped material with parabolic bands and photons at the band edge, transparency fixes the quasi-Fermi levels relative to the bands in units of the thermal energy. Hence $N_0\propto T^{3/2}$. A rise of 10 K then lowers the small-signal gain by 1.3 dB at fixed $N_u$ and $a$. By the factor 0.39 found above, the change at −10 dBm is about −0.5 dB to first order. Shifts of the band gap and of $N_u$ at fixed current are not included. The estimate gives only the size of the effect. At the band edge itself a bulk material has no gain. For photons 20 to 40 meV above the gap the exponent is nearer 1.1 to 1.3 and $a$ also changes, and a parabolic-band model then gives a small-signal drop of 1.4 to 1.8 dB.

### Relation to real amplifiers

The example is not fitted to a measured device. Its current of 38 mA is a lower estimate, since it leaves out leakage and assumes that every injected pair reaches the active region. Real waveguides have internal loss, and of the effects in the table above this one matters most at both inputs considered there. At the assumed 10 cm⁻¹ it lowers the weak-signal gain from 26.1 to 22.6 dB. Together with the full recombination law and ASE, it lowers the gain at −10 dBm from 19.4 to 16.9 dB.

Equation (30) is thus a fair first description of this device up to moderate saturation, with errors of a few decibels at the assumed loss of 10 cm⁻¹, largest for weak input. The error grows with the loss: at 30 cm⁻¹ the three effects together lower the gain by about 11 dB for a weak input and about 7 dB at −10 dBm, and the loss must then be included in the propagation equation. Near the extraction limit it overstates the extracted power, and the full carrier balance is needed to find that power. The numerical output below gives the values with more digits.

## Computed results

```
wavelength = 1550 nm; T = 300 K
photon energy = 0.7999 eV
active width, thickness = 2.00, 0.15 um
length = 0.80 mm; confinement = 0.30
differential gain = 2.50e-16 cm2
transparency density = 1.00e+18 cm-3
unsaturated density = 2.00e+18 cm-3
A = 1.0e+08 s-1; B = 1.0e-10 cm3/s
C = 5.0e-29 cm6/s
current = 38.45 mA
current density = 2.403 kA/cm2
differential lifetime = 0.9091 ns
total lifetime N/R = 2.0000 ns
initial slope / predicted slope = 0.99994
saturation power Ps = 5.6389 mW = 7.51 dBm
g0 = 75.00 cm-1; g0*L = 6.0000
G0 = 403.43 = 26.06 dB
half-gain input = 19.47 uW = -17.11 dBm
half-gain output = 3.9281 mW = 5.94 dBm
Pin -40 dBm: G = 400.580 = 26.03 dB, Pout = 0.0401 mW
Pin -30 dBm: G = 377.380 = 25.77 dB, Pout = 0.3774 mW
Pin -20 dBm: G = 256.460 = 24.09 dB, Pout = 2.5646 mW
Pin -10 dBm: G = 87.308 = 19.41 dB, Pout = 8.7308 mW
Pin +0 dBm: G = 18.408 = 12.65 dB, Pout = 18.4085 mW
Pin +10 dBm: G = 3.653 = 5.63 dB, Pout = 36.5284 mW
example Pin = 0.100 mW; x = 0.017734
example ln G = 4.4694
example x*(G-1) = 1.5306
example extracted power = 8.6308 mW
example power at z = L/2: 1.5525 mW
example local gain at exit / g0 = 0.3924
extraction ceiling, linearized = 33.83 mW
extraction ceiling, full R(N) = 23.07 mW
assumed internal loss = 10.0 cm-1
assumed ASE bandwidth = 5.0 THz, 2 polarizations
gain changes in dB at Pin = -60 dBm and at -10 dBm:
  internal loss: -3.47, -2.02 dB
  density-dependent lifetime: -0.00, -0.42 dB
  ASE: -1.22, -0.15 dB
  these three together: -4.27, -2.47 dB
forward ASE, unsaturated estimate = 1.031 mW
forward ASE, self-consistent, weak input = 0.807 mW
facet ripple at G0, R = 1e-04: 0.70 dB
group index = 3.6; compression = 1e-17 cm3
fast gain compression at exit = 0.82 %
small-signal gain change for +10 K = -1.31 dB
```
